# Critical Current of a Short Diffusive Superconducting Junction at Zero Temperature: test program

```python
"""Zero-temperature supercurrent of a short diffusive SNS junction.
Result under test: e I R / Delta = pi cos(phi/2) artanh(sin(phi/2)),
whose maximum is pi cos(phi/2)/sin(phi/2) at sin(phi/2) artanh(sin(phi/2)) = 1.
phi: phase difference, Delta: gap, R: normal resistance, tau: transmission.
Scaled currents below are e I R / Delta; scaled energies are in units of Delta.
"""
import cmath
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(12345)


def closed_form(phase):
    return np.pi * np.cos(phase / 2) * np.arctanh(np.sin(phase / 2))


def averaged_current(phase):
    """Average -2 dE/dphi over 1/(tau sqrt(1-tau)); divide by conductance."""
    step = 1e-20

    def current_over_tau(tau):
        level = cmath.sqrt(1 - tau * cmath.sin((phase + 1j * step) / 2) ** 2)
        return -2 * level.imag / step / tau

    edge = dict(weight='alg', wvar=(0, -0.5))
    numerator = quad(current_over_tau, 0, 1, **edge)[0]
    conductance = quad(lambda tau: 1 / np.pi, 0, 1, **edge)[0]
    return numerator / conductance


def critical_from_transmissions(taus):
    """Largest scaled current of a given set of transmissions."""
    phases = np.linspace(0.01, np.pi - 1e-4, 1500)
    taus = np.asarray(taus, dtype=float)[:, None]
    root = np.sqrt(1 - taus * np.sin(phases / 2) ** 2)
    current = np.pi / 2 * np.sum(taus * np.sin(phases) / root, axis=0)
    return np.max(current / np.sum(taus))


# ---- random-matrix model of a disordered wire --------------------------
def haar_unitary(size):
    z = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
    q, r = np.linalg.qr(z)
    d = np.diag(r)
    return q * (d / np.abs(d))


def random_slab(size, transmission):
    u, v = haar_unitary(size), haar_unitary(size)
    a, b = np.sqrt(transmission), np.sqrt(1 - transmission)
    return -b * u.T @ u, a * v.T @ u, b * v.T @ v, a * u.T @ v


def join(left, right):
    """Each block is (r, t, r', t'); primes mean incidence from the right."""
    ra, ta, rpa, tpa = left
    rb, tb, rpb, tpb = right
    one = np.eye(len(ra))
    forward = np.linalg.solve(one - rpa @ rb, ta)
    backward = np.linalg.solve(one - rb @ rpa, tpb)
    return (ra + tpa @ rb @ forward, tb @ forward,
            rpb + tb @ rpa @ backward, tpa @ backward)


def disordered_wire(size, resistance_ratio, slabs):
    """resistance_ratio: diffusive resistance over ballistic resistance."""
    transmission = 1 / (1 + resistance_ratio / slabs)
    wire = random_slab(size, transmission)
    for _ in range(slabs - 1):
        wire = join(wire, random_slab(size, transmission))
    return wire


def transmissions(wire):
    return np.linalg.svd(wire[1], compute_uv=False) ** 2


def andreev_energies(wire, phase):
    """Doubly listed levels from the electron-hole scattering matrix."""
    r, t, rp, tp = wire
    s = np.block([[r, tp], [t, rp]])
    side = np.repeat([np.exp(0.5j * phase), np.exp(-0.5j * phase)], len(r))
    loop = (np.conj(side)[:, None] * s * side[None, :]) @ np.conj(s)
    return np.sort(np.cos(np.angle(np.linalg.eigvals(loop)) / 2))


# ---- Usadel equation for a wire of finite length -----------------------
def spectral_current(omega, phase, thouless):
    """Conserved spectral current; omega and hbar D/L^2 in units of Delta."""
    angle_s = np.arctan2(1.0, omega)
    kappa = np.sqrt(2 * omega / thouless)
    damping = kappa / np.sinh(kappa)
    if angle_s < 0.03:      # linear regime of weak pairing
        return np.sin(angle_s) ** 2 * np.sin(phase) * damping
    x = np.linspace(0, 0.5, 41)
    fx = (np.sin(angle_s) * np.cos(phase / 2)
          * np.cosh(kappa * x) / np.cosh(kappa / 2))
    fy = (np.sin(angle_s) * np.sin(phase / 2)
          * np.sinh(kappa * x) / np.sinh(kappa / 2))
    theta = np.arctan2(np.hypot(fx, fy), np.cos(angle_s))
    guess = np.array([theta, np.gradient(theta, x), np.arctan2(fy, fx)])
    arc = 2 * np.arcsin(np.sin(angle_s) * np.sin(phase / 2))
    start = arc * np.sin(angle_s) ** 2 * np.sin(phase) / np.sin(arc) * damping

    def equations(x, y, p):
        sine = np.sin(y[0])
        return np.array([y[1], p[0] ** 2 * np.cos(y[0]) / sine ** 3
                         + kappa ** 2 * sine, p[0] / sine ** 2])

    def boundaries(mid, end, p):
        return np.array([mid[1], mid[2], end[0] - angle_s,
                         end[2] - phase / 2])

    sol = solve_bvp(equations, boundaries, x, guess, p=[start],
                    tol=1e-6, max_nodes=5000)
    assert sol.success, "Usadel solver did not converge"
    return sol.p[0]


def usadel_current(phase, thouless, nodes=16):
    points, weights = np.polynomial.legendre.leggauss(nodes)
    u, w = (points + 1) / 2, weights / 2
    return sum(wi / (1 - ui) ** 2
               * spectral_current(ui / (1 - ui), phase, thouless)
               for ui, wi in zip(u, w))


# ---- tests of the closed form, its maximum and its harmonics -----------
sample_phases = [0.3, 1.0, 2.0, 2.9]
average_error = max(abs(averaged_current(p) - closed_form(p))
                    for p in sample_phases)
assert average_error < 1e-7

s_max = brentq(lambda s: s * np.arctanh(s) - 1, 0.1, 0.99, xtol=1e-14)
phase_max = 2 * np.arcsin(s_max)
peak = np.pi * np.sqrt(1 - s_max ** 2) / s_max
search = minimize_scalar(lambda p: -averaged_current(p), bounds=(0.5, 3.0),
                         method='bounded', options={'xatol': 1e-7})
assert abs(-search.fun - peak) < 1e-7
assert abs(search.x - phase_max) < 1e-3   # flat top limits the phase

harmonics = []
for n in range(1, 5):
    value = 2 / np.pi * quad(lambda p: closed_form(p) * np.sin(n * p),
                             0, np.pi, limit=200)[0]
    assert abs(value - 2 * np.pi * (-1) ** (n + 1) / (4 * n * n - 1)) < 1e-6
    harmonics.append(value)

tunnel_peak = critical_from_transmissions([1e-6])
ballistic_peak = critical_from_transmissions([1.0])
assert abs(tunnel_peak - np.pi / 2) < 1e-4
assert abs(ballistic_peak - np.pi) < 1e-4

# ---- tests on simulated disordered wires -------------------------------
channels, samples, step = 100, 8, 1e-3
all_taus, slopes, level_error = [], [], 0.0
for _ in range(samples):
    wire = disordered_wire(channels, 10.0, 10)
    taus = transmissions(wire)
    levels = andreev_energies(wire, phase_max)[::2]
    expected = np.sort(np.sqrt(1 - taus * s_max ** 2))
    level_error = max(level_error, np.max(np.abs(levels - expected)))
    upper = np.sum(andreev_energies(wire, phase_max + step)) / 2
    lower = np.sum(andreev_energies(wire, phase_max - step)) / 2
    slopes.append((upper - lower) / (2 * step))
    all_taus.append(taus)
all_taus = np.concatenate(all_taus)
wire_g = np.sum(all_taus) / samples
wire_noise = np.sum(all_taus * (1 - all_taus)) / np.sum(all_taus)
wire_third = np.sum(all_taus ** 3) / np.sum(all_taus)
wire_current = -2 * np.pi * np.mean(slopes) / wire_g
assert level_error < 1e-7
# coarse slabs, few channels and few samples leave errors of several percent;
# a closer match of these averages to theory is partly chance
assert abs(wire_noise - 1 / 3) < 0.03
assert abs(wire_third - 8 / 15) < 0.04
assert abs(wire_current / peak - 1) < 0.05

# ---- Usadel equation in the limit of a very short wire -----------------
short_usadel = usadel_current(phase_max, 1e5)
assert abs(short_usadel - peak) < 2e-3

# ---- worked example: copper wire between aluminium electrodes ----------
e, hbar, mass = const.e, const.hbar, const.m_e
gap_mev, diffusion_cm2, temperature = 0.18, 40.0, 0.1
length_nm, width_nm, thick_nm = 40.0, 50.0, 20.0
density_cu, density_al = 8.5e22, 18.0e22       # electrons per cm3
rho_al = 1.0                                  # microohm cm
gap = gap_mev * 1e-3 * e
diffusion, length = diffusion_cm2 * 1e-4, length_nm * 1e-9
area = width_nm * thick_nm * 1e-18


def fermi_wavevector(density_cm3):
    return (3 * np.pi ** 2 * density_cm3 * 1e6) ** (1 / 3)


k_cu, k_al = fermi_wavevector(density_cu), fermi_wavevector(density_al)
v_cu = hbar * k_cu / mass
mean_free_path = 3 * diffusion / v_cu
conductivity = e ** 2 * mass * k_cu / (np.pi ** 2 * hbar ** 2) * diffusion
r_diffusive = length / (conductivity * area)
channel_number = k_cu ** 2 * area / (4 * np.pi)
r_quantum = np.pi * hbar / e ** 2
r_contact = r_quantum / channel_number
r_total = r_diffusive + r_contact
xi = np.sqrt(hbar * diffusion / gap)
thouless = hbar * diffusion / length ** 2 / gap
ic = peak * gap / (e * r_total)

# finite length
phase_grid = np.linspace(1.6, 2.3, 5)
finite = [usadel_current(p, thouless) for p in phase_grid]
poly = np.polyfit(phase_grid - 1.95, finite, 4)
fine = np.linspace(1.6, 2.3, 2001)
curve = np.polyval(poly, fine - 1.95)
finite_peak, finite_phase = np.max(curve), fine[np.argmax(curve)]
assert 1.6 < finite_phase < 2.3 and finite_peak < peak
node_shift = abs(usadel_current(phase_grid[2], thouless, 24) - finite[2])
assert node_shift < 5e-3

# model wire of eight slabs with the resistance ratio of the example;
# its shift comes mostly from the coarse slabs, not from the contact resistance
ratio = r_diffusive / r_contact
device_taus = np.concatenate([transmissions(disordered_wire(100, ratio, 8))
                              for _ in range(8)])
quasi_peak = critical_from_transmissions(device_taus)

# temperature, at the phase of the zero-temperature maximum
kt = const.k * temperature / gap


def thermal_integrand(u):
    level = np.sqrt(1 - s_max ** 2 + (s_max * u) ** 2)
    return np.tanh(level / (2 * kt)) / level


warm = np.pi / 2 * np.sin(phase_max) * quad(thermal_integrand, 0, 1)[0]
thermal_loss = 1 - warm / peak

# electrodes, interfaces, self-field, fluctuations
# r_spread: ohmic formula for thick electrodes, an order of magnitude only, as
# the Al mean free path exceeds the contact radius; thin films give more
# r_step: normal incidence for every channel; the average over angles is
# several times larger
r_spread = 2 * rho_al * 1e-8 / (4 * np.sqrt(area / np.pi))
step_transmission = 4 * k_cu * k_al / (k_cu + k_al) ** 2
r_step = 2 * r_contact * (1 - step_transmission) / step_transmission
self_phase = 2 * e / hbar * const.mu_0 * length * ic
fluctuation = e * gap / hbar / ic

print("GENERAL RESULT (e I R / Delta, no unit)")
for p in sample_phases:
    print(f"phi = {p:.1f} rad: average {averaged_current(p):.6f},"
          f" closed form {closed_form(p):.6f}")
print(f"largest difference of the two: {average_error:.1e}")
print(f"sin(phi/2) at maximum: {s_max:.5f}")
print(f"phase at maximum: {phase_max:.4f} rad = "
      f"{np.degrees(phase_max):.1f} deg")
print(f"maximum e Ic R / Delta: {peak:.4f}")
print(f"maximum divided by pi/2: {peak / (np.pi / 2):.4f}")
print(f"1.32 times pi/2: {1.32 * np.pi / 2:.4f}")
print("harmonics 1 to 4:", " ".join(f"{h:.4f}" for h in harmonics))
print(f"second over first harmonic: {harmonics[1] / harmonics[0]:.4f}")
print(f"tunnel maximum: {tunnel_peak:.4f}")
print(f"ballistic maximum: {ballistic_peak:.4f}")
print("SIMULATED DISORDERED WIRES")
print(f"channels {channels}, samples {samples}, mean sum tau {wire_g:.2f}")
print(f"largest level error: {level_error:.1e} Delta")
print(f"sum tau(1-tau)/sum tau: {wire_noise:.3f} (theory {1/3:.3f})")
print(f"sum tau^3/sum tau: {wire_third:.3f} (theory {8/15:.3f})")
print(f"e I R / Delta at phase of maximum (rough test): {wire_current:.3f}")
print(f"Usadel, very short wire, same phase: {short_usadel:.4f}")
print("EXAMPLE: COPPER WIRE, ALUMINIUM ELECTRODES (rough inputs)")
print(f"gap {gap_mev} meV, D {diffusion_cm2} cm2/s, T {temperature} K")
print(f"length {length_nm} nm, width {width_nm} nm, "
      f"thickness {thick_nm} nm")
print(f"electron density Cu {density_cu:.1e}, Al {density_al:.1e} cm^-3")
print(f"Al resistivity: {rho_al} microohm cm")
print(f"Cu resistivity: {1e8 / conductivity:.2f} microohm cm")
print(f"mean free path: {mean_free_path * 1e9:.2f} nm")
print(f"coherence length sqrt(hbar D/Delta): {xi * 1e9:.1f} nm")
print(f"hbar D/L^2 over Delta: {thouless:.2f}")
print(f"number of channels: {channel_number:.0f}")
print(f"diffusive resistance: {r_diffusive:.3f} ohm")
print(f"ballistic contact resistance: {r_contact:.3f} ohm")
print(f"total normal resistance: {r_total:.3f} ohm")
print(f"Ic R: {peak * gap_mev:.4f} mV")
print(f"critical current: {ic * 1e6:.1f} microampere = {ic * 1e3:.4f} mA")
print("NEGLECTED EFFECTS FOR THIS EXAMPLE")
print(f"finite length: e Ic R / Delta = {finite_peak:.3f} "
      f"at {finite_phase:.2f} rad")
print(f"finite length, change of Ic: {100*(finite_peak/peak-1):.1f} %")
print(f"quadrature shift, 16 to 24 nodes: {node_shift:.1e}")
print(f"diffusive over contact resistance: {ratio:.2f}")
print(f"eight-slab model wire: e Ic R / Delta = {quasi_peak:.3f}")
print(f"eight-slab model wire, change (mostly from coarse slabs): {100*(quasi_peak/peak-1):.1f} %")
print(f"thermal loss at fixed phase: {100 * thermal_loss:.1e} %")
print(f"electrode spreading resistance / R (ohmic, thick electrodes): {100*r_spread/r_total:.1f} %")
print(f"velocity-step transmission at normal incidence: {step_transmission:.3f}")
print(f"velocity-step resistance / R (normal incidence, too low): {100 * r_step / r_total:.2f} %")
print(f"self-field phase, order of size: {self_phase:.3f} rad")
print(f"fluctuation scale e Delta/hbar / Ic: {100 * fluctuation:.3f} %")
print("ALL CHECKS PASSED")
```

Printed output:

```
GENERAL RESULT (e I R / Delta, no unit)
phi = 0.3 rad: average 0.467705, closed form 0.467705
phi = 1.0 rad: average 1.439814, closed form 1.439814
phi = 2.0 rad: average 2.081349, closed form 2.081349
phi = 2.9 rad: average 1.062110, closed form 1.062110
largest difference of the two: 4.4e-16
sin(phi/2) at maximum: 0.83356
phase at maximum: 1.9710 rad = 112.9 deg
maximum e Ic R / Delta: 2.0821
maximum divided by pi/2: 1.3255
1.32 times pi/2: 2.0735
harmonics 1 to 4: 2.0944 -0.4189 0.1795 -0.0997
second over first harmonic: -0.2000
tunnel maximum: 1.5708
ballistic maximum: 3.1416
SIMULATED DISORDERED WIRES
channels 100, samples 8, mean sum tau 8.93
largest level error: 3.9e-15 Delta
sum tau(1-tau)/sum tau: 0.341 (theory 0.333)
sum tau^3/sum tau: 0.532 (theory 0.533)
e I R / Delta at phase of maximum (rough test): 2.082
Usadel, very short wire, same phase: 2.0820
EXAMPLE: COPPER WIRE, ALUMINIUM ELECTRODES (rough inputs)
gap 0.18 meV, D 40.0 cm2/s, T 0.1 K
length 40.0 nm, width 50.0 nm, thickness 20.0 nm
electron density Cu 8.5e+22, Al 1.8e+23 cm^-3
Al resistivity: 1.0 microohm cm
Cu resistivity: 8.63 microohm cm
mean free path: 7.62 nm
coherence length sqrt(hbar D/Delta): 120.9 nm
hbar D/L^2 over Delta: 9.14
number of channels: 14724
diffusive resistance: 3.451 ohm
ballistic contact resistance: 0.877 ohm
total normal resistance: 4.327 ohm
Ic R: 0.3748 mV
critical current: 86.6 microampere = 0.0866 mA
NEGLECTED EFFECTS FOR THIS EXAMPLE
finite length: e Ic R / Delta = 1.953 at 1.99 rad
finite length, change of Ic: -6.2 %
quadrature shift, 16 to 24 nodes: 4.9e-05
diffusive over contact resistance: 3.94
eight-slab model wire: e Ic R / Delta = 2.057
eight-slab model wire, change (mostly from coarse slabs): -1.2 %
thermal loss at fixed phase: 5.9e-04 %
electrode spreading resistance / R (ohmic, thick electrodes): 6.5 %
velocity-step transmission at normal incidence: 0.985
velocity-step resistance / R (normal incidence, too low): 0.64 %
self-field phase, order of size: 0.013 rad
fluctuation scale e Delta/hbar / Ic: 0.051 %
ALL CHECKS PASSED
```
